**Single-level fits to two-site nitrogen donors in 4H-SiC**

The program generates noiseless electron densities for hexagonal and cubic donors of densities $N_h,N_k$ and energies $E_h,E_k$, with acceptor density $N_a$, and fits one level of energy $E$, donor density $D$ and acceptor density $A$. It asserts agreement of the neutrality solution with Fermi-Dirac quadrature, and the freeze-out and saturation matches on both sides of $N_a=N_h$. It also asserts that a derivative-free search reaches the same main minimum, that equal levels give no bias, that a two-site fit recovers its input, and that the small-splitting projection agrees with a nonlinear fit. With data extended to 10 K, it asserts that $E$ approaches $E_h$ and that $A/(D-A)$ lies within 20% of its freeze-out value; $A$ itself need not reach the matched value. For the 50–600 K example the output gives $E=68.1$ meV and $A/N_a=0.27$, with a compensation ratio of 1.7% instead of 5.0%. Starting the data at 80 K instead gives $E=22$ meV and $A/N_a\approx1300$, with a smaller residual. Refits with valley-orbit states or a trial Hall factor shift $E$ by a further 4.8 and 2.5 meV, respectively, and lower $A$ substantially.

## Verification by program

```python
"""Single-level fits to noiseless electron densities of two-site N in 4H-SiC.

Result under test: the fitted binding energy E and acceptor density A are
biased. Matching freeze-out and saturation gives
  Na < Nh: E = Eh, A = Na*(N-Na)/(Nh-Na);  Na > Nh: E = Ek, A = Na-Nh.
For small site splitting the bias is a projection of a second-order misfit.
Nh, Nk: donors on hexagonal and cubic sites; N = Nh+Nk; Na: acceptors;
Eh, Ek: binding energies (eV); M = D-A: net doping of the single-level fit;
Nc: conduction-band density of states. Densities in cm^-3, T in K.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, least_squares, minimize

KB = const.k / const.e
MASS, VALLEYS, SPIN = 0.39, 3, 2.0
LEVELS = np.array([0.060, 0.110])
SITES = np.array([5e15, 5e15])
NA = 5e14
N_TOTAL = SITES.sum()
UNIT = 1e15


def band_density(T):
    thermal = 2 * np.pi * MASS * const.m_e * const.k * T / const.h**2
    return 2 * VALLEYS * thermal**1.5 * 1e-6


def two_site_density(T, levels=LEVELS, sites=SITES, acceptors=NA,
                     orbit_splittings=None, second_band=None):
    """Solve charge neutrality by bisection in ln n."""
    T = np.asarray(T, dtype=float)
    nc = band_density(T)
    if second_band is not None:
        nc = nc * (1 + np.exp(-second_band / (KB * T)))
    phis = []
    for i, energy in enumerate(levels):
        g = SPIN
        if orbit_splittings is not None:
            # singlet ground state and an excited orbital doublet
            g = SPIN * (1 + 2 * np.exp(-orbit_splittings[i] / (KB * T)))
        phis.append(nc / g * np.exp(-energy / (KB * T)))
    low = np.full(T.shape, -100.0)
    high = np.full(T.shape, np.log(2 * np.sum(sites)))
    for _ in range(65):
        middle = 0.5 * (low + high)
        n = np.exp(middle)
        charge = n + acceptors
        for phi, site in zip(phis, sites):
            charge = charge - site * phi / (phi + n)
        high = np.where(charge > 0, middle, high)
        low = np.where(charge > 0, low, middle)
    return np.exp(0.5 * (low + high))


def single_density(T, energy, net, acceptors):
    phi = band_density(T) / SPIN * np.exp(-energy / (KB * T))
    b = acceptors + phi
    return 2 * phi * net / (b + np.sqrt(b * b + 4 * phi * net))


def log_single(x, T):
    return np.log(single_density(T, x[0] / 100, UNIT * np.exp(x[1]),
                                 UNIT * np.exp(x[2])))


def fit_single(T, density):
    """Return x = [100 E, ln(M/unit), ln(A/unit)] and log residuals."""
    target = np.log(density)
    best = None
    net_start = np.log(density.max() / UNIT)
    for energy, acceptor in [(5, 1), (9, 0.3), (3, 100), (11, 3)]:
        trial = least_squares(
            lambda x: log_single(x, T) - target,
            [energy, net_start, np.log(acceptor)], jac='3-point',
            bounds=([0, -5, np.log(1e-5)], [30, 8, np.log(1e4)]),
            ftol=1e-14, xtol=1e-14, gtol=1e-14, max_nfev=300)
        if best is None or trial.cost < best.cost:
            best = trial
    return best.x, best.fun


def unpack(x):
    return x[0] / 100, UNIT * np.exp(x[1]), UNIT * np.exp(x[2])


def arrhenius_grid(cold, hot=600.0, count=45):
    return 1 / np.linspace(1 / cold, 1 / hot, count)


# Neutrality from Fermi-Dirac quadrature and donor partition functions.
t = np.linspace(0, 8, 1601)


def fermi_density(eta, T):
    integrand = 2 * t**2 / (1 + np.exp(t**2 - eta))
    integral = np.sum((integrand[1:] + integrand[:-1]) * np.diff(t)) / 2
    return band_density(T) * 2 / np.sqrt(np.pi) * integral


def fermi_balance(eta, T):
    empty = SITES / (1 + SPIN * np.exp(eta + LEVELS / (KB * T)))
    return fermi_density(eta, T) + NA - empty.sum()


degeneracy_errors = []
for temp in [50.0, 80.0, 120.0, 300.0, 600.0]:
    eta = brentq(fermi_balance, -40, 2, args=(temp,), xtol=1e-12)
    ratio = two_site_density(temp) / fermi_density(eta, temp)
    degeneracy_errors.append(abs(ratio - 1))
assert max(degeneracy_errors) < 1e-3

# Freeze-out limits, extracted from the numerical two-site solution.
cold = np.array([20.0, 25.0])
limits = []
for acceptors in [NA, 7e15]:
    n = two_site_density(cold, acceptors=acceptors)
    reduced = np.log(n / band_density(cold))
    slope_energy = (reduced[1] - reduced[0]) / (
        1 / (KB * cold[0]) - 1 / (KB * cold[1]))
    phi = band_density(cold[0]) / SPIN * np.exp(-slope_energy / (KB * cold[0]))
    net = two_site_density(1e5, acceptors=acceptors)
    apparent = phi * net / n[0]
    if acceptors < SITES[0]:
        expected_E = LEVELS[0]
        expected_A = acceptors * (N_TOTAL - acceptors) / (SITES[0] - acceptors)
    else:
        expected_E, expected_A = LEVELS[1], acceptors - SITES[0]
    assert abs(slope_energy - expected_E) < 1e-6
    assert abs(apparent / expected_A - 1) < 1e-3
    limits.append((acceptors, slope_energy, apparent))

# Main fit and a separate derivative-free minimization.
T = arrhenius_grid(50.0)
data = two_site_density(T)
x_main, residual = fit_single(T, data)
E_fit, M_fit, A_fit = unpack(x_main)
D_fit = M_fit + A_fit


def objective(x):
    return np.sum((log_single(x, T) - np.log(data))**2)


search = np.array([5.0, np.log(8), np.log(2)])
for _ in range(3):
    search = minimize(objective, search, method='Nelder-Mead',
                      options=dict(xatol=1e-9, fatol=1e-14,
                                   maxiter=3000, maxfev=5000)).x
assert np.max(np.abs(search - x_main)) < 1e-3

# Equal levels must remove the bias.
x_null, _ = fit_single(T, two_site_density(T, levels=[0.06, 0.06]))
E_null, M_null, A_null = unpack(x_null)
assert abs(E_null - 0.06) < 1e-6
assert abs(A_null / NA - 1) < 1e-4
assert abs(M_null / (N_TOTAL - NA) - 1) < 1e-4


# The correct five-parameter model must recover its input.
def two_site_residual(x):
    model = two_site_density(T, levels=x[:2] / 100,
                             sites=UNIT * np.exp(x[2:4]),
                             acceptors=UNIT * np.exp(x[4]))
    return np.log(model) - np.log(data)


recovered = least_squares(
    two_site_residual, [5.5, 12, np.log(4), np.log(6), np.log(0.8)],
    jac='3-point', ftol=1e-13, xtol=1e-13, gtol=1e-13, max_nfev=200).x
truth = np.r_[100 * LEVELS, np.log(SITES / UNIT), np.log(NA / UNIT)]
assert np.max(np.abs(recovered - truth)) < 1e-4

# Small-splitting projection compared with an actual nonlinear fit.
mean_energy, splitting = LEVELS.mean(), 0.001
pair = mean_energy + np.array([-0.5, 0.5]) * splitting
x_small, _ = fit_single(T, two_site_density(T, levels=pair))
x_zero = np.array([100 * mean_energy, np.log((N_TOTAL - NA) / UNIT),
                   np.log(NA / UNIT)])
n_zero = single_density(T, mean_energy, N_TOTAL - NA, NA)
phi_zero = band_density(T) / SPIN * np.exp(-mean_energy / (KB * T))
f = phi_zero / (phi_zero + n_zero)
S = n_zero + N_TOTAL * f * (1 - f)
beta = 1 / (KB * T)
misfit = (splitting**2 / 8 * beta**2 * N_TOTAL
          * f * (1 - f) * (1 - 2 * f) / S)
J = np.column_stack([-beta * N_TOTAL * f * (1 - f) / S / 100,
                     (N_TOTAL - NA) * f / S, -NA * (1 - f) / S])
predicted = np.linalg.lstsq(J, misfit, rcond=None)[0]
actual = x_small - x_zero
assert np.max(np.abs(actual - predicted)) < 0.05 * np.max(np.abs(actual))

# A very long freeze-out arm drives least squares to the asymptotic match.
T_long = arrhenius_grid(10.0)
x_long, _ = fit_single(T_long, two_site_density(T_long))
E_long, M_long, A_long = unpack(x_long)
assert abs(E_long - LEVELS[0]) < 0.001
assert abs(A_long / M_long / (NA / (SITES[0] - NA)) - 1) < 0.20

# Fitting choices and compensation.
windows = []
for minimum in [30.0, 50.0, 80.0, 100.0]:
    grid = arrhenius_grid(minimum)
    x, res = fit_single(grid, two_site_density(grid))
    windows.append((minimum, *unpack(x), np.sqrt(np.mean(res**2))))
T_even = np.linspace(50, 600, 45)
x_even, _ = fit_single(T_even, two_site_density(T_even))
E_even, _, A_even = unpack(x_even)
compensation = []
for acceptors in [1e14, 5e14, 2e15, 7e15]:
    x, res = fit_single(T, two_site_density(T, acceptors=acceptors))
    compensation.append((acceptors, *unpack(x), np.sqrt(np.mean(res**2))))
assert abs(compensation[-1][1] - LEVELS[1]) < 0.002
assert abs(compensation[-1][3] / (7e15 - SITES[0]) - 1) < 0.10

# Sizes of neglected effects for this layer.
hall_factor = 1.2 - 0.3 * (T - 50) / 550
variants = [
    ("valley-orbit 8,45 meV",
     two_site_density(T, orbit_splittings=[0.008, 0.045])),
    ("second band +120 meV", two_site_density(T, second_band=0.120)),
    ("Hall factor 1.2 to 0.9", data / hall_factor),
]
coulomb = (const.e / (4 * np.pi * const.epsilon_0 * 9.8)
           * (N_TOTAL * 1e6)**(1 / 3))
intrinsic = band_density(600.0) * np.exp(-3.2 / (2 * KB * 600))

print("INPUT (rough typical layer)")
print(f"Eh, Ek = {LEVELS[0]*1e3:.1f}, {LEVELS[1]*1e3:.1f} meV")
print(f"Nh, Nk, Na = {SITES[0]:.2e}, {SITES[1]:.2e}, {NA:.2e} cm^-3")
print(f"mass = {MASS:.2f} m_e; valleys = {VALLEYS}; g = {SPIN:.0f}")
print(f"Nc(300 K) = {band_density(300.0):.3e} cm^-3")
print(f"window = {T.min():.0f} to {T.max():.0f} K; points = {len(T)}")
print("MAIN SINGLE-LEVEL FIT")
print(f"E = {E_fit*1e3:.2f} meV; E-Eh = {(E_fit-LEVELS[0])*1e3:+.2f} meV")
print(f"E-mean = {(E_fit-mean_energy)*1e3:+.2f} meV")
print(f"A = {A_fit:.3e} cm^-3; A/Na = {A_fit/NA:.3f}")
print(f"D = {D_fit:.3e} cm^-3; D/N = {D_fit/N_TOTAL:.3f}")
print(f"M = {M_fit:.3e} cm^-3; true M = {N_TOTAL-NA:.3e} cm^-3")
print(f"A/D = {100*A_fit/D_fit:.2f} %; true Na/N = {100*NA/N_TOTAL:.2f} %")
print(f"rms, max |ln residual| = {np.sqrt(np.mean(residual**2)):.4f}, "
      f"{np.max(np.abs(residual)):.4f}")
print("T (K), true n, fitted n (cm^-3), error (%)")
for temp in [50.0, 80.0, 120.0, 200.0, 300.0, 600.0]:
    n_true = float(two_site_density(temp))
    n_fit = single_density(temp, E_fit, M_fit, A_fit)
    print(f"{temp:.0f}, {n_true:.3e}, {n_fit:.3e}, "
          f"{100*(n_fit/n_true-1):+.2f}")
print("FREEZE-OUT/SATURATION MATCH: Na, E (meV), A (cm^-3)")
for acceptors, energy, apparent in limits:
    print(f"{acceptors:.2e}, {energy*1e3:.2f}, {apparent:.3e}")
print("WINDOW: Tmin (K), E (meV), A/Na, M (cm^-3), rms ln")
for minimum, energy, net, acceptor, rms in windows:
    print(f"{minimum:.0f}, {energy*1e3:.2f}, {acceptor/NA:.3f}, "
          f"{net:.3e}, {rms:.4f}")
print(f"10 K limit check: E = {E_long*1e3:.2f} meV; A/Na = {A_long/NA:.3f}")
print(f"even T spacing: E = {E_even*1e3:.2f} meV; A/Na = {A_even/NA:.3f}")
print("COMPENSATION: Na (cm^-3), E (meV), A/Na, rms ln")
for acceptors, energy, net, acceptor, rms in compensation:
    print(f"{acceptors:.2e}, {energy*1e3:.2f}, "
          f"{acceptor/acceptors:.3f}, {rms:.4f}")
print("1 meV SPLITTING: actual, projected bias")
print(f"E: {actual[0]*10:.5f}, {predicted[0]*10:.5f} meV")
print(f"ln M: {actual[1]:.6f}, {predicted[1]:.6f}")
print(f"ln A: {actual[2]:.6f}, {predicted[2]:.6f}")
print(f"example splitting/kT at 50 K = {(LEVELS[1]-LEVELS[0])/(KB*50):.2f}")
print(f"two-site refit: Eh, Ek = {recovered[0]*10:.3f}, "
      f"{recovered[1]*10:.3f} meV; Na = {UNIT*np.exp(recovered[4]):.3e} cm^-3")
print("NEGLECTED EFFECTS: refit E (meV), A/Na")
for label, density in variants:
    x, _ = fit_single(T, density)
    energy, _, acceptor = unpack(x)
    print(f"{label}: {energy*1e3:.2f}, {acceptor/NA:.3f}")
print(f"largest degeneracy error in n = {100*max(degeneracy_errors):.4f} %")
print(f"Coulomb energy at mean donor spacing = {coulomb*1e3:.2f} meV")
print(f"rough intrinsic density at 600 K = {intrinsic:.1e} cm^-3")
print("ALL CHECKS PASSED")
```

It prints:

```
INPUT (rough typical layer)
Eh, Ek = 60.0, 110.0 meV
Nh, Nk, Na = 5.00e+15, 5.00e+15, 5.00e+14 cm^-3
mass = 0.39 m_e; valleys = 3; g = 2
Nc(300 K) = 1.834e+19 cm^-3
window = 50 to 600 K; points = 45
MAIN SINGLE-LEVEL FIT
E = 68.12 meV; E-Eh = +8.12 meV
E-mean = -16.88 meV
A = 1.370e+14 cm^-3; A/Na = 0.274
D = 8.014e+15 cm^-3; D/N = 0.801
M = 7.877e+15 cm^-3; true M = 9.500e+15 cm^-3
A/D = 1.71 %; true Na/N = 5.00 %
rms, max |ln residual| = 0.1195, 0.2543
T (K), true n, fitted n (cm^-3), error (%)
50, 4.975e+12, 4.720e+12, -5.12
80, 6.796e+14, 6.195e+14, -8.85
120, 3.067e+15, 3.620e+15, +18.05
200, 7.012e+15, 7.309e+15, +4.23
300, 9.122e+15, 7.783e+15, -14.68
600, 9.479e+15, 7.868e+15, -17.00
FREEZE-OUT/SATURATION MATCH: Na, E (meV), A (cm^-3)
5.00e+14, 60.00, 1.056e+15
7.00e+15, 110.00, 2.000e+15
WINDOW: Tmin (K), E (meV), A/Na, M (cm^-3), rms ln
30, 60.10, 1.485, 6.729e+15, 0.1469
50, 68.12, 0.274, 7.877e+15, 0.1195
80, 22.02, 1316.130, 1.027e+16, 0.0447
100, 18.44, 1972.004, 1.075e+16, 0.0364
10 K limit check: E = 59.98 meV; A/Na = 1.575
even T spacing: E = 71.44 meV; A/Na = 0.126
COMPENSATION: Na (cm^-3), E (meV), A/Na, rms ln
1.00e+14, 30.36, 1540.573, 0.1271
5.00e+14, 68.12, 0.274, 0.1195
2.00e+15, 81.18, 0.025, 0.1573
7.00e+15, 109.65, 0.301, 0.0122
1 meV SPLITTING: actual, projected bias
E: -0.02913, -0.02920 meV
ln M: -0.000558, -0.000560
ln A: 0.000972, 0.000980
example splitting/kT at 50 K = 11.60
two-site refit: Eh, Ek = 60.000, 110.000 meV; Na = 5.000e+14 cm^-3
NEGLECTED EFFECTS: refit E (meV), A/Na
valley-orbit 8,45 meV: 72.94, 0.118
second band +120 meV: 68.12, 0.274
Hall factor 1.2 to 0.9: 70.61, 0.173
largest degeneracy error in n = 0.0064 %
Coulomb energy at mean donor spacing = 3.17 meV
rough intrinsic density at 600 K = 1.9e+06 cm^-3
ALL CHECKS PASSED
```
